\section*{Question}

A classical impurity band consists of $N$ localised sites at distinct fixed positions in a medium of relative permittivity $\kappa$. Site $i$ holds $n_i=0$ or $n_i=1$ electron, and tunnelling between sites is left out of the energy. The energy of a configuration is
\begin{equation}
H=\sum_i \phi_i n_i+\frac12\sum_{i\neq j}u_{ij}\,(n_i-K)(n_j-K),
\qquad u_{ij}=\frac{C}{r_{ij}},\qquad C=\frac{e^2}{4\pi\varepsilon_0\kappa}.
\label{H}
\end{equation}
Here $\phi_i$ is the fixed site energy, $r_{ij}=r_{ji}$ is the distance between sites $i$ and $j$, and $-Ke$ is the electronic charge per site that the background compensates. The double sum runs over ordered pairs, so each pair occurs twice and the factor $\frac12$ restores a single count. SI units are used; in Gaussian units $C=e^2/\kappa$ and the rest is unchanged.

The number of electrons $M$ is fixed, with $0<M<N$ and $N$ finite. A \emph{ground state} is a configuration of lowest $H$ among all configurations with $M$ electrons.

\begin{enumerate}
\item[(a)] Find the single-site level $E_i=\partial H/\partial n_i$ and state its meaning. [3 marks]
\item[(b)] Find the energy change when an electron moves from a filled site $i$ to an empty site $j$. [5 marks]
\item[(c)] Deduce the stability inequality of the ground state. [3 marks]
\item[(d)] Define the Fermi level and deduce the least distance between states on its opposite sides. [5 marks]
\item[(e)] Enumerate two electrons on four sites at the corners of a rectangle, and decide whether the stability inequality is sufficient for a ground state. [5 marks]
\item[(f)] Evaluate the cluster numerically and check the inequality. [4 marks]
\end{enumerate}

\section*{Solution}

\subsection*{(a) The single-site level}

Equation (\ref{H}) is a polynomial in the $n_i$, so it can be differentiated as if the occupations were real variables. The variable $n_i$ occurs in the double sum once as the first factor and once as the second. Because $u_{ij}=u_{ji}$, the two contributions are equal, and together they cancel the factor $\frac12$:
\begin{equation}
E_i=\frac{\partial H}{\partial n_i}=\phi_i+\sum_{j\neq i}u_{ij}\,(n_j-K).
\label{E}
\end{equation}
The right-hand side does not contain $n_i$. Hence $H$ is linear in each single occupation when the others are held fixed, and a finite step of one electron costs the same as the derivative predicts. Adding an electron to an empty site $i$ changes $H$ by $+E_i$, and removing one from a filled site $i$ changes $H$ by $-E_i$, provided that no other occupation changes.

\subsection*{(b) The cost of a transfer}

Let the occupations change from $n_k$ to $n_k+\delta_k$. Each product in the double sum becomes
\begin{equation}
(n_k+\delta_k-K)(n_l+\delta_l-K)=(n_k-K)(n_l-K)+\delta_k(n_l-K)+\delta_l(n_k-K)+\delta_k\delta_l .
\end{equation}
The second and third terms on the right give equal sums over ordered pairs, since exchanging the labels $k$ and $l$ turns one into the other. With the factor $\frac12$ they add up to $\sum_k\delta_k\sum_{l\neq k}u_{kl}(n_l-K)$. Together with the site-energy term $\sum_k\phi_k\delta_k$ this is $\sum_k E_k\delta_k$, by equation (\ref{E}). Therefore
\begin{equation}
\Delta H=\sum_k E_k\delta_k+\frac12\sum_{k\neq l}u_{kl}\,\delta_k\delta_l ,
\label{general}
\end{equation}
where the levels $E_k$ are those of the initial configuration. No higher terms occur, because $H$ is of second degree.

For the transfer of one electron from a filled site $i$ to an empty site $j$, the changes are $\delta_i=-1$, $\delta_j=+1$, and zero elsewhere. The linear term of equation (\ref{general}) is $E_j-E_i$. In the quadratic term the ordered pairs $(i,j)$ and $(j,i)$ each contribute $-u_{ij}$, and half of their sum is $-u_{ij}$. The result is
\begin{equation}
\Delta_{i\to j}=E_j-E_i-\frac{C}{r_{ij}} .
\label{transfer}
\end{equation}

The same result follows in two stages, which shows where the last term comes from. Removing the electron from $i$ changes the energy by $-E_i$. This removal lowers $n_i$ by one, so by equation (\ref{E}) the level of site $j$ falls from $E_j$ to $E_j-u_{ij}$. Adding the electron to $j$ then costs $E_j-u_{ij}$, and the two stages sum to equation (\ref{transfer}). The initial level $E_j$ contains the repulsion from the electron on site $i$, and this repulsion is absent once that same electron has moved to $j$.

\subsection*{(c) The stability inequality}

The transfer conserves the number of electrons, so the final configuration is among those with which the ground state is compared. Its energy cannot be lower than that of the ground state, hence $\Delta_{i\to j}\geq0$, or
\begin{equation}
E_j-E_i\;\geq\;\frac{C}{r_{ij}}\qquad\mbox{for every filled $i$ and every empty $j$.}
\label{ES}
\end{equation}
This is the Efros--Shklovskii stability inequality. If the ground state is unique, the final configuration has a strictly higher energy, and the sign $\geq$ becomes $>$.

Without uniqueness the equality can occur. Take two sites of equal site energy $\phi$, at a distance with interaction $u$, and one electron, which sits on site 1. Equation (\ref{E}) gives $E_1=\phi-Ku$ and $E_2=\phi+(1-K)u$, so $E_2-E_1=u$ and $\Delta_{1\to2}=0$. The two configurations are degenerate ground states, as their symmetry requires.

\subsection*{(d) The Fermi level and the least distance}

The right-hand side of (\ref{ES}) is positive. Every empty level of the ground state therefore lies above every filled level. Since there is at least one level of each kind and their number is finite, the highest filled level lies below the lowest empty one, and a Fermi level $\mu$ can be chosen such that
\begin{equation}
\max_{i\ \mathrm{filled}}E_i\;\leq\;\mu\;\leq\;\min_{j\ \mathrm{empty}}E_j .
\label{mu}
\end{equation}
What follows holds for any $\mu$ in this interval.

Consider a filled site $i$ and an empty site $j$ whose levels both lie within $\epsilon$ of the Fermi level:
\begin{equation}
\mu-E_i\leq\epsilon,\qquad E_j-\mu\leq\epsilon .
\end{equation}
Adding the two conditions eliminates $\mu$ and gives $E_j-E_i\leq2\epsilon$. The inequality (\ref{ES}) bounds the same difference from below, so
\begin{equation}
\frac{C}{r_{ij}}\leq E_j-E_i\leq2\epsilon .
\end{equation}
As $C/r_{ij}$ is positive, $\epsilon$ is positive too, and the outer members can be solved for the distance:
\begin{equation}
r_{ij}\;\geq\;\frac{C}{2\epsilon}=\frac{e^2}{8\pi\varepsilon_0\kappa\,\epsilon}
\qquad\left(\frac{e^2}{2\kappa\epsilon}\ \mbox{in Gaussian units}\right).
\label{distance}
\end{equation}
The inequality is strict if the ground state is unique, because then the first of the two bounds is strict. It is also strict if at least one of the two levels lies less than $\epsilon$ from $\mu$, because then the second bound is strict.

Read in the other direction, the result is a condition on the levels of a given pair. The inequality (\ref{ES}) can be written as $(E_j-\mu)+(\mu-E_i)\geq C/r_{ij}$, with both brackets non-negative. The larger bracket is at least half of the sum. Hence, of a filled and an empty site at distance $r$, at least one has its level at a distance of $C/(2r)$ or more from the Fermi level.

\subsection*{(e) Four sites and two electrons}

Number the corners of the rectangle $1,2,3,4$ in order around its edge. Let $L_x$ be the distance of the pairs 12 and 34, and $L_y$ that of the pairs 23 and 14. The pairs 13 and 24 lie on the diagonals. The three interaction energies are
\begin{equation}
A=\frac{C}{L_x},\qquad B=\frac{C}{L_y},\qquad D=\frac{C}{\sqrt{L_x^2+L_y^2}} .
\end{equation}
The diagonal is longer than either side, so $D<A$ and $D<B$. Two electrons on four sites give an average occupation of one half, and $K=\frac12$ makes the cluster neutral.

With this $K$ each factor $n_i-K$ is $+\frac12$ or $-\frac12$. A pair of equally occupied sites contributes $+u_{ij}/4$, and a pair of unequally occupied sites contributes $-u_{ij}/4$. Write $H_{ij}$ for the energy with the electrons on $i$ and $j$. In that configuration the filled pair and the empty pair are the two pairs of equal occupation, and they have the same length. The remaining four pairs have unequal occupation. The six configurations therefore have the energies
\begin{equation}
\begin{array}{ll}
H_{12}=\phi_1+\phi_2+\frac12(A-B-D), & H_{34}=\phi_3+\phi_4+\frac12(A-B-D),\\[4pt]
H_{14}=\phi_1+\phi_4+\frac12(B-A-D), & H_{23}=\phi_2+\phi_3+\frac12(B-A-D),\\[4pt]
H_{13}=\phi_1+\phi_3+\frac12(D-A-B), & H_{24}=\phi_2+\phi_4+\frac12(D-A-B).
\end{array}
\label{six}
\end{equation}

To decide on sufficiency, set $\phi_1=\phi_3=0$ and $\phi_2=\phi_4=w$ with $w>0$, and start from electrons on 2 and 4. Moving one electron leads to one of the four configurations 12, 34, 14 and 23. From (\ref{six}) the costs are
\begin{equation}
H_{12}-H_{24}=H_{34}-H_{24}=A-D-w,\qquad
H_{14}-H_{24}=H_{23}-H_{24}=B-D-w .
\end{equation}
For $0<w<\min(A,B)-D$ all four costs are positive, so configuration 24 satisfies (\ref{ES}) for every pair. It is nevertheless no ground state, since $H_{13}-H_{24}=-2w<0$. The configuration 13 is reached from it by moving both electrons together. The stability inequality is therefore necessary for a ground state but not sufficient.

\subsection*{(f) Numerical illustration}

The cluster is a model of four localised states in a doped semiconductor. All its parameters are assumed: $\kappa=12$, $L_x=20$ nm, $L_y=15$ nm, and site energies $\phi_1=0$, $\phi_2=5$, $\phi_3=2.5$ and $\phi_4=1$ meV. The diagonal is 25.0 nm long. The Coulomb constant is $C=120.0$ meV\,nm, which gives $A=6.00$ meV, $B=8.00$ meV and $D=4.80$ meV.

Equation (\ref{six}) gives the six energies:

\begin{center}
\begin{tabular}{lcccccc}
Filled sites & 12 & 13 & 14 & 23 & 24 & 34\\
\hline
$H$ (meV) & $1.60$ & $-2.10$ & $-0.40$ & $6.10$ & $1.40$ & $0.10$
\end{tabular}
\end{center}

The lowest energy belongs to configuration 13 alone, so the ground state is unique and the strict inequalities apply. The two lowest site energies are $\phi_1$ and $\phi_4$, so filling the sites in the order of $\phi_i$ would have given configuration 14 instead.

In the ground state, equation (\ref{E}) gives $E_1=\phi_1-S$, $E_3=\phi_3-S$, $E_2=\phi_2+S$ and $E_4=\phi_4+S$, with $S=\frac12(A+B-D)$. The filled levels are $E_1=-4.60$ meV and $E_3=-2.10$ meV. The empty levels are $E_2=9.60$ meV and $E_4=5.60$ meV. The four possible transfers give:

\begin{center}
\begin{tabular}{lccccc}
Transfer & $E_j-E_i$ & $C/r_{ij}$ & $\Delta_{i\to j}$ & $C/(E_j-E_i)$ & $r_{ij}$\\
 & (meV) & (meV) & (meV) & (nm) & (nm)\\
\hline
$1\to2$ & 14.20 & 6.00 & 8.20 & 8.5 & 20\\
$1\to4$ & 10.20 & 8.00 & 2.20 & 11.8 & 15\\
$3\to2$ & 11.70 & 8.00 & 3.70 & 10.3 & 15\\
$3\to4$ & 7.70 & 6.00 & 1.70 & 15.6 & 20
\end{tabular}
\end{center}

Each cost $\Delta_{i\to j}$ is positive and equals the difference of the two enumerated energies. For $3\to4$, for example, $H_{14}-H_{13}=1.70$ meV.

Place the Fermi level midway between the highest filled level $E_3$ and the lowest empty level $E_4$, at $\mu=1.75$ meV. Both levels then lie at $\epsilon=3.85$ meV from it. The inequality (\ref{distance}) requires a distance greater than 15.6 nm, and sites 3 and 4 are 20 nm apart, so the condition is met.

Configuration 14 shows the inequality at work on a state that is not the ground state. Equation (\ref{E}) now gives the filled levels $E_1=-1.40$ meV and $E_4=-0.40$ meV, and the empty levels $E_2=6.40$ meV and $E_3=3.90$ meV. Every filled level lies below every empty one, yet
\begin{equation}
\Delta_{4\to3}=E_3-E_4-A=-1.70\ \mbox{meV}<0 .
\end{equation}
For these values of the levels, the inequality (\ref{ES}) requires $r_{34}\geq27.9$ nm. The actual distance of 20 nm violates it, and moving the electron from 4 to 3 leads to the ground state 13.